# Fock exchange in insulators: mixed product basis and the 1/q² divergence: a numerical check

```python
# Fock exchange between Bloch states, one spin channel, cell volume Om = a^3, Q = q+G.
# (a) I(q) = b_n^+ O^-1 v O^-1 b_n' in the mixed basis (sphere products + interstitial waves),
#     b_I=<M_I|conj(phi_m,k-q) phi_n,k>, O overlap, v_IJ=(e^2/eps0 Om) sum_G M_I(Q)* M_J(Q)/Q^2.
# (b) Vx = -(1/N) sum_{Q!=0 terms} I - (e^2/eps0 Om)[chi f_n delta + sum_ab C_ab T_ab] + O(N^-5/3),
#     <u_nk|P(k-q)|u_n'k> = f_n delta + q.B + qCq (k.p), P = occupied projector,
#     chi, T = analytic integral minus mesh sum over Q!=0 of exp(-beta Q^2)/Q^2 * (1, Q_a Q_b),
#     with beta/N added to chi for the finite part at Q=0. The O(N^-5/3) error needs a basis that
#     spans the pair densities; the mesh sums below use plane-wave amplitudes, not the mixed basis.
# Model: V = -sum_i V_i cos(2 pi x_i/a), lowest band filled. Internal units: a, hbar^2/(2 m a^2).
import numpy as np, itertools
from math import factorial
from scipy import constants as sc
from scipy.special import lpmv, spherical_jn as jn, erfc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from sympy.physics.wigner import gaunt
pi = np.pi; tp = 2*pi
a = 0.30e-9; VJ = np.array([2.0, 2.5, 3.0])*1e-18
E0 = sc.hbar**2/(2*sc.m_e*a**2); V = VJ/E0
Ec = sc.e**2/(sc.epsilon_0*a)*1e18; nm = a*1e9; eV = 1e-18/sc.e   # Ec in aJ
kf = np.array([0.2, 0.1, 0.3]); k = tp*kf
M = 9; g = np.arange(-M, M+1); ng = len(g)
def solve1(kk, d):
    kk = np.atleast_1d(kk); H = np.zeros((len(kk), ng, ng)); i = np.arange(ng)
    H[:, i, i] = (kk[:, None]+tp*g)**2
    H[:, i[1:], i[:-1]] = H[:, i[:-1], i[1:]] = -V[d]/2
    return np.linalg.eigh(H)
sol = [solve1(k[d], d) for d in range(3)]
e1 = [s[0][0] for s in sol]; U1 = [s[1][0] for s in sol]
eG = [solve1(0., d)[0][0] for d in range(3)]; eX = [solve1(pi, d)[0][0] for d in range(3)]
gap = min(eX[d][1]-eG[d][0] for d in range(3))+sum(x[0] for x in eG)-sum(x[0] for x in eX)
assert gap > 0
print(f"a = {nm:.2f} nm; V_i = {VJ*1e18} aJ; k = (2pi/a){kf}")
print(f"hbar^2/(2ma^2) = {E0*1e18:.6f} aJ; e^2/(eps0 a) = {Ec:.6f} aJ; gap = {gap*E0*1e18:.5f} aJ")
print(f"eps_v = {sum(x[0] for x in e1)*E0*1e18:.5f} aJ; eps_c - eps_v = {(e1[0][1]-e1[0][0])*E0*1e18:.5f} aJ")

# ---------- mixed basis ----------
def Y(l, m, ct, ph):
    am = abs(m)
    y = np.sqrt((2*l+1)/(4*pi)*factorial(l-am)/factorial(l+am))*lpmv(am, l, ct)*np.exp(1j*am*ph)
    return y if m >= 0 else (-1)**am*np.conj(y)
def ang(K):
    n = np.linalg.norm(K, axis=1); return n, K[:, 2]/n, np.arctan2(K[:, 1], K[:, 0])
def cube(n): return np.array(list(itertools.product(range(-n, n+1), repeat=3)))
S = 0.45; lmax = 3; El = sum(x[0] for x in e1)
x, w = np.polynomial.legendre.leggauss(30); r = S*(x+1)/2; wr = w*S/2
u = np.zeros((lmax+1, 2, len(r))); bc = []
for l in range(lmax+1):      # u = r^l f and its energy derivative, spherical part of V
    Uf = lambda t: -V.sum()*np.sinc(2*t)-El
    rhs = lambda t, y: [y[1], -2*(l+1)/t*y[1]+Uf(t)*y[0], y[3], -2*(l+1)/t*y[3]+Uf(t)*y[2]-y[0]]
    r0 = 1e-5
    y = solve_ivp(rhs, (r0, S), [1, Uf(r0)*r0/(2*l+3), 0, -r0/(2*l+3)], method='DOP853',
                  t_eval=np.append(r, S), rtol=1e-11, atol=1e-14).y
    u[l, 0] = r**l*y[0, :-1]; u[l, 1] = r**l*y[2, :-1]; f, fp, h, hp = y[:, -1]
    bc.append(np.array([[S**l*f, S**l*h], [l*S**(l-1)*f+S**l*fp, l*S**(l-1)*h+S**l*hp]]))
lm = [(l, m) for l in range(lmax+1) for m in range(-l, l+1)]
ct, wt = np.polynomial.legendre.leggauss(28); ph = tp*np.arange(56)/56
CT = np.repeat(ct, 56); PH = np.tile(ph, 28); st = np.sqrt(1-CT**2)
pts = (r[:, None, None]*np.stack([st*np.cos(PH), st*np.sin(PH), CT], 1)[None]).reshape(-1, 3)
wp = ((wr*r**2)[:, None]*(np.repeat(wt, 56)*tp/56)[None]).ravel()
G1, G2, G3 = cube(1), cube(2), cube(3)
def lapw(kv, band):
    c = np.ones(len(G1), complex)
    for d in range(3): c *= solve1(kv[d], d)[1][0][G1[:, d]+M, band[d]]
    K = kv+tp*G1; n, c_, p_ = ang(K); A = {}
    for l, m in lm:
        ab = np.linalg.solve(bc[l], np.array([jn(l, n*S), n*jn(l, n*S, derivative=True)]))
        A[l, m] = ab@(c*4*pi*1j**l*np.conj(Y(l, m, c_, p_)))
    mt = sum(np.outer(A[l, m]@u[l], Y(l, m, CT, PH)) for l, m in lm).ravel()
    pw = np.exp(1j*pts@K.T)@c
    s = 1/np.sqrt(np.sum(abs(c)**2)+wp@(abs(mt)**2-abs(pw)**2))
    return c*s, {key: val*s for key, val in A.items()}, mt*s, pw*s
qf = np.array([0.25, 0.125, -0.375]); q = tp*qf
sm = lapw(k-q, (0, 0, 0)); sn = [lapw(k, (0, 0, 0)), lapw(k, (1, 0, 0))]
def conv(c1, c2):
    o = np.zeros((7, 7, 7), complex)
    for i, ga in enumerate(G1):
        for j, gb in enumerate(G1): o[tuple(gb-ga+3)] += np.conj(c1[i])*c2[j]
    return o.ravel()         # ordered as G3
rhoG = [conv(sm[0], s[0]) for s in sn]
Ex, Ey, Ez = [np.exp(-1j*np.outer(q[d]+tp*np.arange(-3, 4), pts[:, d])) for d in range(3)]
Exy = (Ex[:, None]*Ey[None]).reshape(49, -1)
ft = np.array([rhoG[i]+(Exy@(Ez*(wp*(np.conj(sm[2])*s[2]-np.conj(sm[3])*s[3]))).T).ravel()
               for i, s in enumerate(sn)])
I_dir = (np.conj(ft)/np.sum((q+tp*G3)**2, 1))@ft.T
def theta(Ga, Gb):
    z = tp*S*np.linalg.norm(Ga[:, None]-Gb[None], axis=2); zz = np.where(z > 0, z, 1.)
    return np.where(z > 0, -4*pi*S**3*jn(1, zz)/zz, 1-4*pi*S**3/3)
gt = {(L, p1, p2): (-1)**(p2[1] % 2)*float(gaunt(L, p1[0], p2[0], p1[1]-p2[1], -p1[1], p2[1]))
      for p1 in lm for p2 in lm for L in range(abs(p1[0]-p2[0]), p1[0]+p2[0]+1, 2)
      if abs(p2[1]-p1[1]) <= L}
def mixed(qv, Lmax, thr, Gi):
    rad = []
    for L in range(Lmax+1):
        X = [u[l1, p1]*u[l2, p2] for l1 in range(lmax+1) for l2 in range(l1, lmax+1)
             if l2-l1 <= L <= l1+l2 and (l1+l2+L) % 2 == 0 for p1 in (0, 1) for p2 in (0, 1)]
        if L == 0: X.append(np.ones_like(r))
        X = np.array(X).T*(r*np.sqrt(wr))[:, None]; X /= np.linalg.norm(X, axis=0)
        Uu, sv, _ = np.linalg.svd(X, full_matrices=False)
        rad.append((Uu[:, sv > thr*sv[0]]/(r*np.sqrt(wr))[:, None]).T)
    n, c_, p_ = ang(qv+tp*G3); F = []; b = [[], []]
    for L in range(Lmax+1):
        RJ = (rad[L]*wr*r**2)@jn(L, np.outer(r, n))
        for Mm in range(-L, L+1):
            F.append(4*pi*(-1j)**L*Y(L, Mm, c_, p_)*RJ)
            for i, s in enumerate(sn):
                fr = np.zeros(len(r), complex)
                for (LL, p1, p2), gv in gt.items():
                    if LL == L and p2[1]-p1[1] == Mm:
                        fr += gv*(np.conj(sm[1][p1])@u[p1[0]])*(s[1][p2]@u[p2[0]])
                b[i].append((rad[L]*wr*r**2)@fr)
    F = np.vstack(F); nmt = len(F); F = np.vstack([F, theta(Gi, G3)])
    b = np.array([np.concatenate(b[i]+[theta(Gi, G3)@rhoG[i]]) for i in range(2)]).T
    O = np.eye(len(F)); O[nmt:, nmt:] = theta(Gi, Gi)
    return b, O, (np.conj(F)/n**2)@F.T, nmt
b, O, v, nmt = mixed(q, 2*lmax, 1e-9, G2); av = np.linalg.solve(O, b)
I_mix = av.conj().T@v@av; err = lambda Z: abs(Z-I_dir).max()/abs(I_dir).max()
assert err(I_mix) < 1e-6
I_nod = b.conj().T@v@b; assert err(I_nod) > 1e-2
b2, O2, v2, nmt2 = mixed(q, 2, 1e-2, G1); a2 = np.linalg.solve(O2, b2); I_tr = a2.conj().T@v2@a2
assert err(I_tr) > 10*err(I_mix)
print(f"S = {S*nm:.4f} nm; lmax = {lmax}; q = (2pi/a){qf}; {len(G1)} state PW; {len(G3)} G in v")
print(f"full basis: {nmt} MT + {len(G2)} IPW; smallest overlap eigenvalue = {np.linalg.eigvalsh(O)[0]:.3e}")
for nme, Z in (("quadrature", I_dir), ("mixed", I_mix), ("no duals", I_nod), ("truncated", I_tr)):
    print(f"I(q) {nme}: vv {Ec*Z[0,0].real:.6f}, |vc| {Ec*abs(Z[0,1]):.6f}, cc {Ec*Z[1,1].real:.6f} aJ; rel.err {err(Z):.1e}")
print(f"truncated basis (L<=2, threshold 1e-2): {nmt2} MT + {len(G1)} IPW")
qs = 0.01*np.array([0.36, 0.48, 0.8]); _, Os, vs, _ = mixed(qs, 2*lmax, 1e-9, G2)
head = eigh(vs, Os, eigvals_only=True)[-1]*(qs@qs); assert abs(head-1) < 1e-4
print(f"largest eigenvalue * eps0 q^2/e^2 at qa = 0.01: {head:.8f}")

# ---------- k.p expansion of the projector ----------
def kp(eps, wm, occ, sel):
    de = eps[:, None]-eps[None]; vc = occ[:, None] & ~occ[None]
    D = np.where(vc, de, np.where(vc.T, -de, np.inf)); P1 = [x/D for x in wm]
    ix = np.ix_(sel, sel); o = occ[sel]; off = o[:, None] != o[None]
    des = np.where(off, de[ix], 1.); sg = np.where(o, -1., 1.)[:, None]
    C = np.array([[np.where(off, (P1[i][sel]@wm[j][:, sel]-wm[j][sel]@P1[i][:, sel])/des,
                            sg*(P1[i][sel]@P1[j][:, sel])) for j in range(3)] for i in range(3)])
    return np.array([p[ix] for p in P1]), (C+C.transpose(1, 0, 2, 3))/2
def fdtest(Pf, B, C, hh):
    e = 0
    for dv in rng.normal(size=(6, 3)):
        dv = dv/np.linalg.norm(dv); p, m, z = Pf(hh*dv), Pf(-hh*dv), Pf(0*dv)
        e = max(e, abs((p-m)/(2*hh)-np.tensordot(dv, B, 1)).max()/abs(B).max(),
                abs((p+m-2*z)/(2*hh**2)-np.einsum('a,b,abij', dv, dv, C)).max()/abs(C).max())
    return e
rng = np.random.default_rng(1); K = k+tp*G1
R = rng.normal(size=(27, 27))+1j*rng.normal(size=(27, 27)); R = 5*(R+R.conj().T)
er, Ur = np.linalg.eigh(np.diag(np.sum(K**2, 1))+R); no = 2+int(np.argmax(np.diff(er)[1:6]))
def Prand(qv):
    z = Ur.conj().T@np.linalg.eigh(np.diag(np.sum((K-qv)**2, 1))+R)[1][:, :no]
    return z@z.conj().T
Br, Cr = kp(er, [-2*Ur.conj().T@(K[:, [d]]*Ur) for d in range(3)], np.arange(27) < no, np.arange(27))
e_r = fdtest(Prand, Br, Cr, 3e-4); assert e_r < 1e-4
def amp(d, Q):               # Fourier amplitude of the 1D pair density, bands 0 and 1
    Q = np.atleast_1d(Q); n0 = np.round(Q/tp).astype(int)
    c0 = solve1(k[d]-(Q-tp*n0), d)[1][:, :, 0]; idx = np.arange(ng)[None]+n0[:, None]+8
    return np.array([np.sum(c0*np.pad(U1[d][:, bb], 8)[idx], 1) for bb in (0, 1)])
def kp3(nb):
    w1 = [-2*(U1[d].T@((k[d]+tp*g)[:, None]*U1[d]))[:nb, :nb] for d in range(3)]; E = np.eye(nb)
    wm = [np.kron(np.kron(w1[0], E), E), np.kron(np.kron(E, w1[1]), E), np.kron(np.kron(E, E), w1[2])]
    eps = (e1[0][:nb, None, None]+e1[1][None, :nb, None]+e1[2][None, None, :nb]).ravel()
    return kp(eps, wm, np.arange(nb**3) == 0, np.array([0, nb*nb, nb]))
B, C = kp3(9); st3 = [(0, 0, 0), (1, 0, 0), (0, 1, 0)]
def Pmod(qv):
    am = [amp(d, qv[d])[:, 0] for d in range(3)]
    z = np.array([am[0][s[0]]*am[1][s[1]]*am[2][s[2]] for s in st3]); return np.outer(z, z)
e_m = fdtest(Pmod, B, C, 2e-3); assert e_m < 1e-4
print(f"k.p vs finite differences, rel.err: random ({no} occupied) {e_r:.1e}, model {e_m:.1e}")
els = {'vv': (0, 0), 'vc': (0, 1), 'cc': (1, 1)}
print(f"B_x(vc) = {B[0,0,1]*nm:.6e} nm (sign follows the phase of c)")
for n_, (i, j) in els.items():
    print(f"C_xx, C_yy, C_zz ({n_}) =", " ".join(f"{C[d,d,i,j]*nm**2:.6e}" for d in range(3)), "nm^2")
trs = [np.trace(kp3(nb)[1][:, :, 0, 0]) for nb in (2, 3, 5)]+[np.trace(C[:, :, 0, 0])]
assert np.all(np.diff(trs) < 0)
print("Tr C(vv), 2,3,5,9 bands per axis:", " ".join(f"{t*nm**2:.6e}" for t in trs), "nm^2")

# ---------- analytic weights ----------
def weights(ns, sb):
    N = np.prod(ns); be = sb**2
    ax = [tp/n*np.arange(-int(6.3/sb*n/tp)-1, int(6.3/sb*n/tp)+2) for n in ns]
    Q = np.stack(np.meshgrid(*ax, indexing='ij'), -1).reshape(-1, 3); Q2 = np.sum(Q**2, 1)
    Q = Q[Q2 > 0]; Q2 = Q2[Q2 > 0]; f = np.exp(-be*Q2)/Q2
    return 1/(4*pi**1.5*sb)-f.sum()/N+be/N, np.eye(3)*(pi/be)**1.5/(24*pi**3)-(Q.T*f)@Q/N
for ns in ((8, 8, 8), (12, 12, 24)):
    N = np.prod(ns); c1, T1 = weights(ns, ns[0]/12); c2, T2 = weights(ns, ns[0]/16)
    assert abs(c1-c2) < 1e-11 and N*abs(T1-T2).max() < 1e-9 and abs(N*np.trace(T1)-1) < 1e-9
    Rn = np.linalg.norm(cube(5)*np.array(ns), axis=1); Rn = Rn[Rn > 0]; sb = ns[0]/3
    assert abs(weights(ns, sb)[0]-np.sum(erfc(Rn/(2*sb))/(4*pi*Rn))-c1) < 1e-11
    if ns[0] == ns[2]:
        assert abs(N*T1-np.eye(3)/3).max() < 1e-9
        print(f"cubic mesh: 4 pi chi L/Om = {4*pi*c1*ns[0]:.6f}")
    print(f"mesh {ns}: chi = {c1*nm**2:.6e} nm^2; N*T diagonal =", " ".join(f"{t:.6f}" for t in N*np.diag(T1)))

# ---------- exact zone integral from 1/Q^2 = int exp(-t Q^2) dt ----------
def hs(am, i, j): return [am[d][st3[i][d]]*am[d][st3[j][d]] for d in range(3)]
xg, wg = np.polynomial.legendre.leggauss(24); ed = [0, 1e-4, 1e-3, 1e-2, 0.1, 1, 4]
t = np.concatenate([lo+(hi-lo)*(xg+1)/2 for lo, hi in zip(ed[:-1], ed[1:])])
wt_ = np.concatenate([(hi-lo)*wg/2 for lo, hi in zip(ed[:-1], ed[1:])])
Qg = np.linspace(-6*tp, 6*tp, 1501); Gs = np.exp(-np.outer(t, Qg**2))*(Qg[1]-Qg[0])
aQ = [amp(d, Qg) for d in range(3)]
s_ = 0.25*(xg+1); xs = 0.2*np.arange(-31, 32); aS = [amp(d, np.outer(s_, xs).ravel()) for d in range(3)]
ref = {}
for n_, (i, j) in els.items():
    near = wt_@np.prod([Gs@h for h in hs(aQ, i, j)], 0)
    far = (0.5*wg)@np.prod([h.reshape(24, -1)@(0.2*np.exp(-xs**2)) for h in hs(aS, i, j)], 0)
    ref[n_] = -Ec*(near+far)/tp**3
    print(f"exact Vx({n_}) = {ref[n_]:.9f} aJ = {ref[n_]*eV:.6f} eV")
def mesh(ns):
    N = np.prod(ns); ax = [tp/n*np.arange(-6*n, 6*n+1) for n in ns]
    inv = ax[0][:, None, None]**2+ax[1][None, :, None]**2+ax[2][None, None, :]**2
    inv[6*ns[0], 6*ns[1], 6*ns[2]] = np.inf; inv = 1/inv
    am = [amp(d, ax[d]) for d in range(3)]; chi, T = weights(ns, min(ns)/12); o = {}
    for n_, (i, j) in els.items():
        h = hs(am, i, j)
        o[n_] = -Ec*np.array([((inv@h[2])@h[1])@h[0]/N, chi*(n_ == 'vv'), np.sum(T*C[:, :, i, j]),
                              np.trace(C[:, :, i, j])/(3*N)])
    return o
res = {n: mesh((n, n, n)) for n in (4, 8, 16)}
for n, o in res.items():
    for n_ in els:
        p = o[n_]
        print(f"{n}^3 {n_}: mesh {p[0]:.8f}, chi {p[1]:.8f}, CT {p[2]:.4e}, sum {p[:3].sum():.9f}, err {p[:3].sum()-ref[n_]:.2e} aJ")
ex = lambda n_, m: np.log2(abs(res[8][n_][:m].sum()-ref[n_])/abs(res[16][n_][:m].sum()-ref[n_]))
assert abs(ex('vv', 1)-1) < 0.05 and abs(ex('vv', 2)-3) < 0.15 and abs(ex('cc', 2)-3) < 0.15
assert ex('vv', 3) > 4 and 4.3 < ex('cc', 3) < 5.7
for n_ in els:
    p = res[16][n_]
    assert abs(p[:3].sum()-ref[n_]) < 0.1*abs(p[:2].sum()-ref[n_])
print(f"error exponent in n=N^(1/3), vv: bare {ex('vv',1):.3f}, chi {ex('vv',2):.3f}, full {ex('vv',3):.3f}")
print(f"error exponent, cc: no C {ex('cc',2):.3f}, full {ex('cc',3):.3f}; vc: no C {ex('vc',2):.3f}, full {ex('vc',3):.3f}")
o = mesh((12, 12, 24))
for n_ in els:
    p = o[n_]; eT = p[:3].sum()-ref[n_]; eS = p[0]+p[1]+p[3]-ref[n_]
    print(f"12x12x24 {n_}: err no C {p[:2].sum()-ref[n_]:.3e}, spherical {eS:.3e}, tensor T {eT:.3e} aJ")
    if n_ == 'cc': assert abs(eT) < 0.3*abs(eS)
print(f"8^3 vv: bare {res[8]['vv'][0]*eV:.5f} eV, full {res[8]['vv'][:3].sum()*eV:.6f} eV")
print("verified")
```

Printed output:

```
a = 0.30 nm; V_i = [2.  2.5 3. ] aJ; k = (2pi/a)[0.2 0.1 0.3]
hbar^2/(2ma^2) = 0.067825 aJ; e^2/(eps0 a) = 9.663864 aJ; gap = 1.77385 aJ
eps_v = -2.65116 aJ; eps_c - eps_v = 2.55512 aJ
S = 0.1350 nm; lmax = 3; q = (2pi/a)[ 0.25   0.125 -0.375]; 27 state PW; 343 G in v
full basis: 278 MT + 125 IPW; smallest overlap eigenvalue = 8.271e-06
I(q) quadrature: vv 2.021293, |vc| 0.043974, cc 0.374169 aJ; rel.err 0.0e+00
I(q) mixed: vv 2.021293, |vc| 0.043974, cc 0.374169 aJ; rel.err 2.4e-15
I(q) no duals: vv 2.000530, |vc| 0.058785, cc 0.354104 aJ; rel.err 1.0e-02
I(q) truncated: vv 2.021357, |vc| 0.045900, cc 0.372576 aJ; rel.err 9.5e-04
truncated basis (L<=2, threshold 1e-2): 36 MT + 27 IPW
largest eigenvalue * eps0 q^2/e^2 at qa = 0.01: 1.00000000
k.p vs finite differences, rel.err: random (2 occupied) 6.3e-07, model 1.5e-07
B_x(vc) = -4.194744e-02 nm (sign follows the phase of c)
C_xx, C_yy, C_zz (vv) = -1.831131e-03 -1.366416e-03 -2.121285e-03 nm^2
C_xx, C_yy, C_zz (vc) = 2.562390e-03 -0.000000e+00 -0.000000e+00 nm^2
C_xx, C_yy, C_zz (cc) = 1.759588e-03 0.000000e+00 0.000000e+00 nm^2
Tr C(vv), 2,3,5,9 bands per axis: -5.160207e-03 -5.314696e-03 -5.318831e-03 -5.318832e-03 nm^2
cubic mesh: 4 pi chi L/Om = 2.837297
mesh (8, 8, 8): chi = 2.540081e-03 nm^2; N*T diagonal = 0.333333 0.333333 0.333333
mesh (12, 12, 24): chi = 1.077782e-03 nm^2; N*T diagonal = 0.718784 0.718784 -0.437569
exact Vx(vv) = -2.789998003 aJ = -17.413798 eV
exact Vx(vc) = -0.226067095 aJ = -1.411000 eV
exact Vx(cc) = -0.461111175 aJ = -2.878030 eV
4^3 vv: mesh -2.24733335, chi -0.54548878, CT 2.9746e-03, sum -2.789847558, err 1.50e-04 aJ
4^3 vc: mesh -0.22461823, chi -0.00000000, CT -1.4330e-03, sum -0.226051249, err 1.58e-05 aJ
4^3 cc: mesh -0.46018699, chi -0.00000000, CT -9.8405e-04, sum -0.461171038, err -5.99e-05 aJ
8^3 vv: mesh -2.51761963, chi -0.27274439, CT 3.7182e-04, sum -2.789992200, err 5.80e-06 aJ
8^3 vc: mesh -0.22588616, chi -0.00000000, CT -1.7913e-04, sum -0.226065292, err 1.80e-06 aJ
8^3 cc: mesh -0.46099193, chi -0.00000000, CT -1.2301e-04, sum -0.461114936, err -3.76e-06 aJ
16^3 vv: mesh -2.65367211, chi -0.13637219, CT 4.6478e-05, sum -2.789997822, err 1.81e-07 aJ
16^3 vc: mesh -0.22604465, chi -0.00000000, CT -2.2391e-05, sum -0.226067038, err 5.72e-08 aJ
16^3 cc: mesh -0.46109592, chi -0.00000000, CT -1.5376e-05, sum -0.461111293, err -1.18e-07 aJ
error exponent in n=N^(1/3), vv: bare 0.999, chi 2.983, full 5.002
error exponent, cc: no C 2.966, full 4.999; vc: no C 3.011, full 4.977
12x12x24 vv: err no C -4.194e-05, spherical 1.315e-05, tensor T 6.320e-07 aJ
12x12x24 vc: err no C 5.742e-05, spherical 3.089e-05, tensor T 2.010e-07 aJ
12x12x24 cc: err no C 3.889e-05, spherical 2.067e-05, tensor T -4.066e-07 aJ
8^3 vv: bare -15.71375 eV, full -17.413762 eV
verified
```
